Effective valence and the diffusion current in a niobium line

Student: A field E acts on a hydrogen ion of charge Z e in a niobium line. Why should the ion drift as if its charge were Z* e, with Z* different from Z?

Lecturer: The same field also acts on the electrons, and a linear transport law allows the force on the electrons to drive the ions. Let us state the premises and see what follows.

The line lies along x, and ∇ means d/dx. Its temperature T is uniform, there is no magnetic field, and the niobium lattice is rigid and at rest. Fluxes are measured relative to that lattice. J_a is the number of hydrogen ions crossing unit area per unit time, and J_e is the same for electrons. The elementary charge e is positive, so an electron carries −e. The charge current density is

j = Z e J_a − e J_e. (1)

For hydrogen counted as a proton plus an electron, Z = 1. I keep Z general.

Student: You will want forces next. May I choose any pair I like?

Lecturer: For Onsager's theorem they have to be the partners of the fluxes in the dissipation. Let c and n be the concentrations of hydrogen ions and electrons, μ_i and μ_e their chemical potentials, and φ the electrostatic potential. The electrochemical potentials are

η_a = μ_i + Z e φ,  η_e = μ_e − e φ.

At uniform T the free energy per volume f changes at the rate

∂f/∂t = μ_i ∂c/∂t + μ_e ∂n/∂t.

I take the line to be electrically neutral everywhere. The charge density then stays at zero, so Z ∂c/∂t − ∂n/∂t = 0. Adding e φ times this zero gives

∂f/∂t = η_a ∂c/∂t + η_e ∂n/∂t.

Both species are conserved: ∂c/∂t = −∇J_a and ∂n/∂t = −∇J_e. The product rule then gives

∂f/∂t = −∇(η_a J_a + η_e J_e) + J_a ∇η_a + J_e ∇η_e.

The first term is free energy flowing in from neighbouring parts of the line, including the electrical power. The other two terms are free energy lost locally. With s the entropy production per volume,

T s = J_a X_a + J_e X_e,  X_a = −∇η_a,  X_e = −∇η_e. (2)

Student: But I was promised X_a = −∇μ + Z e E and X_e = −e E. Where is E, and which μ is that?

Lecturer: Define E through the electrons:

e E = ∇η_e, so X_e = −e E.

Now form the combination

μ = η_a + Z η_e = μ_i + Z μ_e.

The potential φ has cancelled. This μ is the chemical potential of one ion together with the Z electrons that neutralise it, which means one neutral hydrogen atom. Since η_a = μ − Z η_e,

X_a = −∇μ + Z ∇η_e = −∇μ + Z e E. (3)

Student: Then your E is not the electrostatic field −∇φ.

Lecturer: From η_e = μ_e − e φ we get E = −∇φ + ∇μ_e/e. The two agree where μ_e is uniform. In a concentration gradient μ_e may vary, and E is then the quantity that belongs with the neutral-atom μ. It also gives the measured voltage. Define Φ = −η_e/e, so that E = −∇Φ. Two leads of the same metal, at the same temperature and in electron equilibrium with the two ends, differ in η_e exactly as the ends do. Being identical inside, they have equal μ_e, so their electrostatic potentials differ by the difference in Φ.

Student: Fine. Now the transport law.

Lecturer: For small forces I take the fluxes to be linear in them:

J_a = L_aa X_a + L_ae X_e,
J_e = L_ea X_a + L_ee X_e. (4)

Without a magnetic field, and with concentrations as the underlying variables, which do not change sign under time reversal, Onsager's theorem gives L_ea = L_ae. I further take every nonzero pair of forces to dissipate. The quadratic form T s is then positive, which requires L_aa > 0, L_ee > 0 and L_aa L_ee > L_ae².

Insert the forces into the first line:

J_a = L_aa (−∇μ + Z e E) − L_ae e E
  = L_aa [−∇μ + (Z − L_ae/L_aa) e E].

So

J_a = L_aa (−∇μ + Z* e E),  Z* = Z − L_ae/L_aa. (5)

In (5) the field enters as a force Z* e E per atom. The part Z e E is the direct force in this bookkeeping, and −(L_ae/L_aa) e E is the part transmitted by the electrons.

Student: I object to the bookkeeping. Who says that hydrogen inside a metal is a bare proton? I could call it a neutral atom and set Z = 0.

Lecturer: You may, provided you change the electron count consistently. Let each moving atom own k of the electrons. Its charge number becomes Z′ = Z − k, and the remaining electron flux is J_e′ = J_e − k J_a. The atom's electrochemical potential becomes η_a + k η_e, so X_a′ = X_a + k X_e, while X_e is unchanged. The dissipation is the same:

J_a (X_a + k X_e) + (J_e − k J_a) X_e = J_a X_a + J_e X_e.

Substitute X_a = X_a′ − k X_e into the first line of (4):

J_a = L_aa X_a′ + (L_ae − k L_aa) X_e.

The new cross coefficient is L_ae′ = L_ae − k L_aa. Therefore

Z′ − L_ae′/L_aa = Z − k − L_ae/L_aa + k = Z*.

The division into direct and transmitted force depends on k, but their sum does not. In your choice k = Z the whole of Z* comes from the cross coefficient.

Student: So far reciprocity has done nothing. Equation (5) uses only the first row.

Lecturer: Correct. It enters when we ask what charge a diffusing atom brings along. Set E = 0 and keep a gradient of μ. Then X_e = 0 and

J_a = −L_aa ∇μ,  J_e = −L_ea ∇μ = (L_ea/L_aa) J_a.

Each diffusing atom is accompanied by L_ea/L_aa electrons. From (1),

j = Z e J_a − e (L_ea/L_aa) J_a = (Z − L_ea/L_aa) e J_a.

This bracket contains L_ea, whereas Z* contains L_ae. Reciprocity makes them equal:

j = Z* e J_a at E = 0. (6)

The number that sets the force in a field also sets the charge transported by diffusion.

Student: That sounds suspicious. If neutral atoms enter at one end and leave at the other, where does a net current come from?

Lecturer: From the outer circuit. Condition (6) holds the electrons at uniform η_e, which an ideal short circuit between the ends can do when J_a and Z* are uniform along the line. At the exit end, charge Z* e arrives with each atom. The atom leaves neutral, so the charge Z* e continues through the lead. If no lead is attached, it cannot continue, and a field has to build up instead.

Student: Then derive that field. I want to see the electrons' own conduction too.

Lecturer: We need j for both driving forces together. Put (4) into (1):

j = e (Z L_aa − L_ea) X_a + e (Z L_ae − L_ee) X_e.

With X_a = −∇μ + Z e E, X_e = −e E and L_ea = L_ae, the coefficient of −∇μ is e (Z L_aa − L_ae) = Z* e L_aa. The coefficient of E is

σ = e² (Z² L_aa − 2 Z L_ae + L_ee). (7)

Hence

j = −Z* e L_aa ∇μ + σ E. (8)

Here σ is the conductivity at uniform μ, and ρ = 1/σ is the corresponding resistivity. It is positive, because at ∇μ = 0 the dissipation is j E = σ E². Open circuit means j = 0, so

E = ρ Z* e L_aa ∇μ. (9)

Student: And −L_aa ∇μ is J_a, so E = −ρ Z* e J_a. Done?

Lecturer: Not quite. The product −L_aa ∇μ is the flux at E = 0. Call it J_0. At open circuit the field is no longer zero, and it acts back on the atoms. Put (9) into (5):

J_a = −L_aa ∇μ + L_aa Z* e · ρ Z* e L_aa ∇μ
  = J_0 (1 − r),  r = (Z*)² e² ρ L_aa. (10)

So the two statements are

E = −ρ Z* e J_0,  E = −ρ Z* e J_a/(1 − r). (11)

Student: Could r reach 1 and make the second one blow up?

Lecturer: No. Use (7) and L_aa (Z*)² = Z² L_aa − 2 Z L_ae + L_ae²/L_aa:

σ (1 − r) = σ − (Z*)² e² L_aa = e² (L_ee − L_ae²/L_aa).

The right side is positive by the dissipation condition, so r < 1. Since r is also not negative, the feedback reduces the atomic flux or leaves it unchanged.

Student: Where does the ratio L_aa/L_ee come in?

Lecturer: Write λ = L_aa/L_ee and hold Z, Z* and ∇μ fixed while λ becomes small. From the definition of Z*, L_ae = (Z − Z*) L_aa. Then (7) gives

e² ρ L_aa = λ/[1 + λ (2 Z Z* − Z²)] = λ + terms of order λ².

Thus (9) becomes

e E = Z* λ ∇μ + terms of order λ²,

and r = (Z*)² λ + terms of order λ². If we drop the factor 1/(1 − r) in (11), the error is

E − (−ρ Z* e J_a) = r E,

whose leading term is (Z*)³ λ² ∇μ/e. It is of second order. Therefore

E = −ρ Z* e J_a to first order in L_aa/L_ee. (12)

Student: Check the sign for me in words.

Lecturer: Let Z* be positive and let atoms diffuse toward larger x. By (6) they carry positive charge that way. With no outer path, a field toward smaller x has to drive the opposite conduction current. That is the minus sign in (12). For negative Z* both directions reverse.

Student: Is there a symmetric way to say what reciprocity has bought us?

Lecturer: Compare two experiments on the same piece of line. In the first, μ is uniform and a current j flows. Then E = ρ j, and (5) gives

J_a/j = ρ Z* e L_aa.

In the second, no current flows and there is a gradient of μ. Then (9) gives

E/∇μ = ρ Z* e L_aa.

The atoms moved per unit charge in the first experiment equal the open-circuit field per unit gradient in the second.

Student: I would like the result in terms of concentration. Can you convert?

Lecturer: Add the premise that hydrogen is an ideal dilute solute, so that ∇μ = k_B T ∇c/c. Then J_0 = −L_aa k_B T ∇c/c. Comparing this with Fick's law J_0 = −D ∇c gives

L_aa = D c/(k_B T),  E = ρ Z* e D ∇c. (13)

Let the line run from x = 0, with concentration c_1, to x = ℓ, with concentration c_2. Take ρ, Z* and D as uniform. The open-circuit voltage is

V = Φ(ℓ) − Φ(0) = −∫ E dx = ρ Z* e D (c_1 − c_2). (14)

The length has dropped out, and so has the shape of the concentration profile.

Student: How can the length drop out? A longer line has more resistance.

Lecturer: At fixed end concentrations the mean of −∇c is (c_1 − c_2)/ℓ, so the mean J_0 falls as 1/ℓ. The resistance rises as ℓ. Their product stays the same.

Student: Then put numbers in. I want to see whether dropping r was legitimate.

Lecturer: Take a model niobium line at 300 K with ℓ = 0.1 mm. Its hydrogen concentration falls linearly from c_1 = 10²¹ cm⁻³ to c_2 = 2 × 10²⁰ cm⁻³. For the model I assume D = 10⁻⁹ m² s⁻¹, Z* = 2 and ρ = 2 × 10⁻⁷ Ω m. The results below therefore belong to this model.

First, the diffusion flux at E = 0:

J_0 = D (c_1 − c_2)/ℓ = 8.00 × 10²¹ m⁻² s⁻¹.

With the ends short-circuited, (6) gives the current density

j = Z* e J_0 = 2560 A m⁻².

With the circuit open, (11) gives the field

E = −ρ Z* e J_0 = −5.13 × 10⁻⁴ V m⁻¹,

and (14) gives the voltage

V = 5.13 × 10⁻⁸ V.

The hydrogen-poor end is the positive one.

Student: And the feedback on the flux?

Lecturer: By (13), L_aa grows with c, so r is largest at the hydrogen-rich end:

r = (Z*)² e² ρ D c_1/(k_B T) = 4.96 × 10⁻⁶.

Nowhere in the line does the open-circuit flux fall below J_0 by more than this fraction. Using J_a in place of J_0 in the field formula therefore changes the field by at most this fraction.

Student: One last objection. With Z = 1, your choice of Z* makes L_ae/L_aa = Z − Z* = -1. Is a negative cross coefficient allowed?

Lecturer: Yes. The dissipation condition restricts L_ae², not the sign of L_ae, and it is equivalent to r < 1, which the model satisfies. At E = 0 the negative ratio means that the accompanying electron flux runs opposite to the hydrogen flux. Electrons moving backward carry positive current forward, and this adds to the charge of the proton. The sum is the Z* e per atom that appears in the short-circuit current, and the open-circuit voltage (14) is proportional to the same Z* at given ρ, D and end concentrations.